GW+EDMFT AND SELF-ENERGY EMBEDDING FROM A SPLIT FUNCTIONAL

Conventions

The extended Hubbard model on the square lattice is

H = −t Σ_⟨ij⟩σ (c†_iσ c_jσ + h.c.) + U Σ_i n_i↑ n_i↓ + V Σ_⟨ij⟩ n_i n_j − μ Σ_i n_i,

where each bond ⟨ij⟩ is counted once. With ħ = k_B = 1, lattice constant 1 and C_k = cos k_x + cos k_y, the band is ε_k = −2t C_k. Since U n↑n↓ = ½U n² − ½U n, the interaction can be written ½ Σ_ij v_ij n_i n_j with

v_q = U + 2C_q V.

The state is paramagnetic and uniform with one electron per site. The Hartree potential and all other uniform static shifts are then constants, which μ cancels, and they are left out below.

The propagator is G(τ) = −⟨T c(τ)c†(0)⟩, and W is the screened interaction. The self-energy Σ and polarization P are defined by

G⁻¹ = G₀⁻¹ − Σ,  W⁻¹ = v⁻¹ − P, equivalently W = v/(1 − vP).

The charge response is χ(iν) = ∫₀^β dτ e^{iντ} ⟨δn(τ)δn(0)⟩, so that W = v − vχv and χ = −P/(1 − vP). "Local" means the site-diagonal element, which is the momentum average.

PROBLEM 1. Stationarity

Consider the functional

Γ[G,W] = Tr ln(−G) − Tr[(G₀⁻¹ − G⁻¹)G] − ½ Tr ln W + ½ Tr[(v⁻¹ − W⁻¹)W] + Ψ[G,W].

(a) Show that its stationary point gives both Dyson equations, and identify Σ and P.
(b) Evaluate them for Ψ_GW = −½ Σ_σ ∫d1 d2 G_σ(1,2) G_σ(2,1) W(1,2), where 1 and 2 stand for site and imaginary time.

Solution.

(a) The second term equals −Tr[G₀⁻¹G] plus a constant, so variation with respect to G gives

G⁻¹ − G₀⁻¹ + δΨ/δG = 0, hence Σ = δΨ/δG.

The fourth term equals ½ Tr[v⁻¹W] plus a constant, so variation with respect to W gives

−½W⁻¹ + ½v⁻¹ + δΨ/δW = 0, hence P = −2 δΨ/δW.

(b) G_σ occurs twice in Ψ_GW, which cancels the factor ½:

Σ_GW(1,2) = −G(1,2) W(1,2),
P_GW(1,2) = Σ_σ G_σ(1,2) G_σ(2,1).

For an instantaneous W = v the first line is the Fock term, Σ_ij = −v_ij ⟨c†_j c_i⟩ per spin.

PROBLEM 2. Splitting Ψ

Let Ψ_EDMFT[G_loc,W_loc] be the sum, over all sites, of all skeleton diagrams whose G and W lines are local on one site. Approximate

Ψ[G,W] = Ψ_EDMFT[G_loc,W_loc] + Ψ_GW[G,W] − Ψ_GW[G_loc,W_loc].

Derive Σ(k) and P(q), and explain why the subtraction is fixed.

Solution.

A functional F = Σ_i f[G_ii,W_ii] has no derivative with respect to G_ij or W_ij for i ≠ j. Its derivatives are site-diagonal, and therefore independent of momentum. Differentiating the three terms gives

Σ(k,iω) = Σ_imp(iω) + Σ_GW(k,iω) − Σ_GW^loc(iω),
P(q,iν) = P_imp(iν) + P_GW(q,iν) − P_GW^loc(iν),

with, in imaginary time,

Σ_GW^loc(τ) = −G_loc(τ) W_loc(τ),  P_GW^loc(τ) = 2 G_loc(τ) G_loc(−τ).

The subtracted self-energy is −G_loc W_loc, so subtracting it adds +G_loc W_loc.

The GW diagram with both ends on the same site belongs to Ψ_EDMFT and to Ψ_GW. The third term is this common part, so each retained diagram is counted once. Once the two diagram sets and the variables G and W are chosen, no freedom remains in the double counting. The diagrams left out are those beyond GW that contain a nonlocal line.

In real space the GW correction is −G_ij W_ij for i ≠ j and zero for i = j. Its momentum average vanishes, and the same holds for P. Hence Σ_loc = Σ_imp and P_loc = P_imp.

PROBLEM 3. The Weiss fields

An impurity has bare propagator 𝒢(iω) and bare interaction 𝒰(iν). Choose them so that the impurity supplies Σ_imp and P_imp at the lattice's G_loc and W_loc.

Solution.

The impurity obeys Problem 1 with G₀ → 𝒢 and v → 𝒰, and its Ψ contains the same one-site diagrams as Ψ_EDMFT. If G_imp = G_loc and W_imp = W_loc, the derivatives of the two functionals agree. The impurity Dyson equations then read

G_loc⁻¹ = 𝒢⁻¹ − Σ_imp,  W_loc⁻¹ = 𝒰⁻¹ − P_imp,

so that

𝒢⁻¹ = G_loc⁻¹ + Σ_imp,  𝒰⁻¹ = W_loc⁻¹ + P_imp.

The loop is: solve the impurity for Σ_imp and P_imp; add the nonlocal GW parts; form G_k and W_q; average over momentum; update 𝒢 and 𝒰.

PROBLEM 4. The same split for Φ[G]

In the Luttinger–Ward functional Φ[G] the interaction lines are bare and Σ = δΦ/δG. Let A label disjoint groups of orbitals, and let G_A be the block of G in group A. Split Φ and find the self-energy.

Solution.

The corresponding approximation is

Φ[G] = Φ_weak[G] + Σ_A (Φ_strong[G_A] − Φ_weak[G_A]).

Differentiation gives

Σ_ij = (Σ_weak[G])_ij + (Σ_strong[G_A] − Σ_weak[G_A])_ij if i and j lie in the same group A,
Σ_ij = (Σ_weak[G])_ij otherwise.

This is self-energy embedding (SEET). Its impurity must reproduce G_A with the self-energy Σ_strong[G_A], so the bare impurity propagator follows from 𝒢_A⁻¹ = (G_A)⁻¹ + Σ_strong[G_A]. Since W is not a variable here, the impurity interaction is the bare v within A, and there is no equation for 𝒰.

PROBLEM 5. The setting: self-energy

Take U = 8t and V = 2t. Start one pass of the loop from an isolated atom: Σ = Σ_at, P = 0. Use zero-temperature occupation factors and spin-averaged states. Find Σ(k) to first order in t at fixed V/U, and the resulting gap.

Solution.

Relative to the half-filled level, adding or removing an electron costs U/2. The atomic propagator is therefore

g(iω) = ½[1/(iω − U/2) + 1/(iω + U/2)], with Σ_at = iω − 1/g = U²/(4iω).

With P = 0 the starting interaction is W_q = v_q. Its local part is U and its nearest-neighbour part is V. The nonlocal GW self-energy is thus a Fock term on nearest-neighbour bonds.

Expanding G_k = 1/(g⁻¹ − ε_k) in ε_k gives the nearest-neighbour propagator −t g². The bond density per spin is

ρ₁ = ⟨c†_i c_j⟩ = −t ∫ dω/(2π) g² = t ∫ dω/(2π) ω²/(ω² + U²/4)² = t/(2U) = 0.0625.

Hence

Σ_nl(k) = −2Vρ₁ C_k = (V/2U) ε_k.

Corrections to Σ_imp from the bath start at order t², so to first order

Σ(k,iω) = U²/(4iω) + (V/2U) ε_k.

The nonlocal term multiplies the hopping by b = 1 + V/(2U) = 1.125.

Inserted in the Dyson equation, this self-energy gives poles x with x² − bε_k x − U²/4 = 0, that is

x_± = ½[bε_k ± √(b²ε_k² + U²)].

Both branches increase with ε_k, which runs from −4t to 4t. The gap between the top of x₋ and the bottom of x₊ is

E_gap = √(U² + 16b²t²) − 4bt = 4.68t.

With b = 1 it would be 4.94t, so the nonlocal exchange narrows the gap.

The same Σ(k) follows from SEET if each site is a group, Φ_weak is Hartree–Fock and Σ_strong is taken as Σ_at.

PROBLEM 6. The setting: polarization and screened interaction

For the same pass, find the static P(q) to order t². Insert it in the Dyson equation for W, and find the updated static 𝒰.

Solution.

Step 1, the bath. Since ⟨ε_k⟩ = 0 and ⟨ε_k²⟩ = 4t², G_loc = g + 4t²g³ to order t². The Weiss equation gives

𝒢⁻¹ = G_loc⁻¹ + Σ_at = iω − Δ,  Δ = 4t² g.

By the form of g, this is a bath with two levels at ±U/2, each with squared hybridization 2t². The starting interaction is 𝒰 = W_loc = U.

Step 2, P_imp. In the unperturbed state the atom holds one electron, the lower level is full and the upper one is empty. The atomic electron can move to the upper level, or an electron of opposite spin can enter from the lower level. Each process costs U. With a term h n added on the atom, second-order perturbation theory gives the energy

E(h) = const + h − 2t²/(U − h) − 2t²/(U + h).

Thus χ_imp = −∂²E/∂h² at h = 0, which is 8t²/U³. Because P_imp = −χ_imp/(1 − Uχ_imp), the order-t² result is

P_imp = −8t²/U³.

Step 3, the nonlocal part. On a nearest-neighbour bond P_GW is twice the product of two propagators −t g²:

2t² ∫ dω/(2π) g⁴ = 2t² · 1/(4U³) = t²/(2U³).

Fourier summation over the four neighbours multiplies this by 2C_q. Altogether

P(q) = −(t²/U³)(8 − C_q).

Since C_q is a sum of two cosines, it stays below 8, and P(q) is negative at every q.

Step 4, W. Here U/V = 4, so v_q is non-negative and vanishes at q = (π,π). There v⁻¹ does not exist, and W = v/(1 − vP) is the form to use. It gives

W(0,0) = 13.5t, compared with v = 16.0t,
W(π,π) = 0.

As v_q ≥ 0 and P(q) < 0, the denominator 1 − v_qP(q) is at least 1. The charge response does not diverge at any q in this pass, so the pass shows no charge-ordering instability. At (π,π) it is χ = −P = 10t²/U³ = 0.0195/t.

Step 5, 𝒰. Averaging W_q over the Brillouin zone and applying the Weiss equation gives

W_loc = 7.021t,
𝒰 = W_loc/(1 + P_imp W_loc) = 7.886t.

The second line removes the impurity's own screening, which the impurity solution will restore.

To check, expand to order t². The averages ⟨v_q²⟩ = U² + 4V² and ⟨v_q²C_q⟩ = 4UV give

𝒰 = U + ⟨v_q²P(q)⟩ − U²P_imp = U − 32V²t²/U³ + 4Vt²/U² = 7.875t.

At this order 𝒰 lies below U when V > U/8, a condition that the setting fulfils.

Result of the pass:

Σ(k,iω) = U²/(4iω) + (V/2U)ε_k to first order in t,
P(q,0) = −(t²/U³)(8 − C_q) to order t²,
W_loc < 𝒰 < U for the static interactions.

These are the outputs of one pass from the atomic start. A self-consistent solution requires repeating the loop of Problem 3 until G_loc, W_loc and the Weiss fields no longer change.